# Angular momentum and the conserved Runge-Lenz vector in the MICZ-Kepler family: test program

```python
# Result under test (Hartree units). H = p^2/2 - Z/r, L = r x p,
# A = (p x L - L x p)/2 - Z r/|r|, K = A/sqrt(-2E), J1,J2 = (L +- K)/2.
# so(4) admits all (j1,j2), dimension (2j1+1)(2j2+1), L.K = (j1-j2)(j1+j2+1),
# C = L^2+K^2+1 = (j1+j2+1)^2+(j1-j2)^2. Hydrogenic ion: L.A = 0 gives j1 = j2, and one
# s state per level gives degeneracy n^2. MICZ-Kepler system (monopole strength s,
# pi = p - a, extra s^2/(2r^2), J = r x pi - s r/|r|): same algebra, J.A = Z s,
# j1 - j2 = s, E = -Z^2/(2n^2), degeneracy n^2 - s^2.
# Real operators: pi = -i D, J = -i Lam, t = i s, G = 2H, B = 2A, u = 1/r, w = 1/(r+z).
import numpy as np
from sympy import ring, ZZ
from scipy.linalg import eigh, expm, block_diag
from scipy.special import roots_laguerre, roots_genlaguerre, eval_genlaguerre
from scipy.constants import physical_constants
from numpy.polynomial.legendre import Legendre, leggauss

R, x, y, z, r, u, w, a, b, c, k, Z, t = ring("x,y,z,r,u,w,a,b,c,k,Z,t", ZZ)
X = [x, y, z]
cyc = [(0, 1, 2), (1, 2, 0), (2, 0, 1)]

def make_ops(logder, tt):
    def D(i, g):
        xu = X[i]*u
        return (g.diff(X[i]) + g.diff(r)*xu - g.diff(u)*xu*u**2
                - g.diff(w)*w**2*(xu + (1 if i == 2 else 0)) + logder[i]*g)
    def Lam(i, g):
        _, j, m = cyc[i]
        return X[j]*D(m, g) - X[m]*D(j, g) - tt*X[i]*u*g
    def G(g):
        return -D(0, D(0, g)) - D(1, D(1, g)) - D(2, D(2, g)) - 2*Z*u*g - tt**2*u**2*g
    def DxL(i, g):
        _, j, m = cyc[i]
        return D(j, Lam(m, g)) - D(m, Lam(j, g))
    def LxD(i, g):
        _, j, m = cyc[i]
        return Lam(j, D(m, g)) - Lam(m, D(j, g))
    def B(i, g):
        return LxD(i, g) - DxL(i, g) - 2*Z*X[i]*u*g
    return D, Lam, G, DxL, LxD, B

def terms(g, pts):
    if not g:
        return np.zeros((1, len(pts)))
    tl = g.terms()
    e = np.array([q[0] for q in tl])
    cf = np.array([float(int(q[1])) for q in tl])
    return cf[:, None]*np.prod(pts[None, :, :]**e[:, None, :], axis=2)

def value(g, pts):
    return terms(g, pts).sum(0)

def resid(g, pts):
    T = terms(g, pts)
    return np.max(np.abs(T.sum(0))/(np.abs(T).sum(0) + 1e-300))

# ---- operator identities, applied to exp(ax+by+cz); polynomial in t, so real t suffices
rng = np.random.default_rng(1)
P = rng.uniform(0.4, 1.3, (6, 12))*rng.choice([-1.0, 1.0], (6, 12))
P[:, 3] = np.linalg.norm(P[:, :3], axis=1)
P[:, 4] = 1/P[:, 3]
P[:, 5] = 1/(P[:, 3] + P[:, 2])
P0 = P.copy()
P0[:, 11] = 0.0
both = np.vstack([P, P0])
D, Lam, G, DxL, LxD, B = make_ops([a + t*y*u*w, b - t*x*u*w, c], t)
one = R(1)
L1 = [Lam(i, one) for i in range(3)]
B1 = [B(i, one) for i in range(3)]
D1 = [D(i, one) for i in range(3)]
G1 = G(one)
gen, coul = [], []
for i, j, m in cyc:
    gen += [Lam(i, L1[j]) - Lam(j, L1[i]) + L1[m],
            Lam(i, B1[j]) - B(j, L1[i]) + B1[m],
            Lam(i, B1[i]) - B(i, L1[i]),
            B(i, B1[j]) - B(j, B1[i]) + 4*G(L1[m]),
            G(B1[i]) - B(i, G1), G(L1[i]) - Lam(i, G1),
            DxL(i, one) + LxD(i, one) + 2*D1[i]]
    lap = D(0, D1[0]) + D(1, D1[1]) + D(2, D1[2])
    rdd = x*D(0, D1[i]) + y*D(1, D1[i]) + z*D(2, D1[i])
    coul.append(B1[i] - 2*(-X[i]*lap + rdd + D1[i] - Z*X[i]*u))
LL = Lam(0, L1[0]) + Lam(1, L1[1]) + Lam(2, L1[2])
LB = Lam(0, B1[0]) + Lam(1, B1[1]) + Lam(2, B1[2])
gen.append(B(0, B1[0]) + B(1, B1[1]) + B(2, B1[2]) - 4*Z**2 - 4*G(one + t**2 - LL))
gen.append(LB - 2*Z*t)
orb = lambda i, g: Lam(i, g) + t*X[i]*u*g
gen.append(orb(0, orb(0, one)) + orb(1, orb(1, one)) + orb(2, orb(2, one)) - LL + t**2)
coul += [LB, Lam(0, D1[0]) + Lam(1, D1[1]) + Lam(2, D1[2]),
         D(0, L1[0]) + D(1, L1[1]) + D(2, L1[2]),
         Lam(0, x*u) + Lam(1, y*u) + Lam(2, z*u)]
rg = max(resid(g, both) for g in gen)
rc = max(resid(g, P0) for g in coul)
assert rg < 1e-11 and rc < 1e-11
assert np.min(np.abs(value(LB, P))) > 0.1            # L.A does not vanish with a monopole
assert np.max(np.abs(value(B(0, u**2) - u**2*B1[0], P))) > 0.1   # the 1/r^2 term matters
print(f"identities any s: {len(gen)}, max relative residual {rg:.0e}")
print(f"identities s=0 only (incl. L.A=0): {len(coul)}, max relative residual {rc:.0e}")

# ---- abstract representations
def spin(j):
    m = np.arange(j, -j - 0.5, -1.0)
    up = np.diag(np.sqrt(j*(j + 1) - m[1:]*(m[1:] + 1)), 1).astype(complex)
    return [(up + up.T)/2, (up - up.T)/2j, np.diag(m).astype(complex)]

def rep(j1, j2):
    S1, S2 = spin(j1), spin(j2)
    A1 = [np.kron(q, np.eye(len(S2[0]))) for q in S1]
    A2 = [np.kron(np.eye(len(S1[0])), q) for q in S2]
    return [p + q for p, q in zip(A1, A2)], [p - q for p, q in zip(A1, A2)]

dot = lambda U, V: sum(p @ q for p, q in zip(U, V))
com = lambda p, q: p @ q - q @ p
def so4_error(L, K):
    return max(max(np.abs(com(L[i], L[j]) - 1j*L[m]).max(), np.abs(com(L[i], K[j]) - 1j*K[m]).max(),
                   np.abs(com(K[i], K[j]) - 1j*L[m]).max()) for i, j, m in cyc)
def scalar(M):
    v = np.trace(M).real/len(M)
    assert np.abs(M - v*np.eye(len(M))).max() < 1e-9
    return v
def content(L):
    return np.sort(-0.5 + np.sqrt(0.25 + np.linalg.eigvalsh(dot(L, L)).clip(0)))
def show(ls):
    return ",".join(f"{v:g}" for v in sorted(set(np.round(ls, 4) + 0.0)))
def commutant(ops):
    I = np.eye(len(ops[0]))
    sv = np.linalg.svd(np.vstack([np.kron(o, I) - np.kron(I, o.T) for o in ops]), compute_uv=False)
    return int(np.sum(sv < 1e-8))

Zv = 2.0
print(f"Z = {Zv:g}; table: (j1,j2) dim L.K C l-values 2pi-sign, E=-Z^2/(2C) in Eh")
would = {}
for j1, j2 in [(0, 0), (.5, 0), (.5, .5), (1, 0), (1, 1), (1.5, .5), (2, 2), (3, 0), (4, 0)]:
    L, K = rep(j1, j2)
    assert so4_error(L, K) < 1e-12
    lk = scalar(dot(L, K))
    C = scalar(dot(L, L) + dot(K, K)) + 1
    sg = scalar(expm(2j*np.pi*L[2]))
    ls = content(L)
    assert abs(lk - (j1 - j2)*(j1 + j2 + 1)) < 1e-10
    assert abs(C - (j1 + j2 + 1)**2 - (j1 - j2)**2) < 1e-10
    assert abs(ls[0] - abs(j1 - j2)) < 1e-6 and abs(ls[-1] - j1 - j2) < 1e-6
    assert np.sum(ls < 1e-5) == (1 if j1 == j2 else 0)
    assert abs(sg - (-1)**round(2*(j1 + j2))) < 1e-9
    would[(j1, j2)] = -Zv**2/(2*C)
    print(f"({j1:g},{j2:g}) dim {len(ls)} L.K {round(lk, 6) + 0.0:g} C {C:g} l {show(ls)} sign {sg:+.0f} E {would[(j1, j2)]:.6f}")
La, Ka = rep(1, 0)
Lb, Kb = rep(0, 1)
Ld = [block_diag(p, q) for p, q in zip(La, Lb)]
Kd = [block_diag(p, q) for p, q in zip(Ka, Kb)]
sw = np.kron([[0, 1], [1, 0]], np.eye(3))
assert all(np.allclose(sw @ p @ sw, p) and np.allclose(sw @ q @ sw, -q) for p, q in zip(Ld, Kd))
ev = np.linalg.eigvalsh(dot(Ld, Kd))
assert np.abs(ev).min() > 1
print(f"(1,0)+(0,1) carries parity, dim {len(ev)}, L.K from {ev[0]:.3f} to {ev[-1]:.3f}")

# ---- He+ n=3 shell: matrices by quadrature, states are polynomial * exp(-k r)
kv = Zv/3
_, Lam, G, _, _, B = make_ops([-k*q*u for q in X], R(0))
states = [3 - 6*k*r + 2*k**2*r**2] + [q*(2 - k*r) for q in X] + \
         [x*y, y*z, z*x, x**2 - y**2, 2*z**2 - x**2 - y**2]
xr, wr = roots_laguerre(6)
ct, wt = leggauss(5)
pts, W = [], []
for q, wq in zip(xr/(2*kv), wr/(2*kv)):
    for cth, wc in zip(ct, wt):
        for ph in 2*np.pi*(np.arange(8) + 0.3)/8:
            st = np.sqrt(1 - cth**2)
            pts.append([q*st*np.cos(ph), q*st*np.sin(ph), q*cth, q, 1/q, 1, 0, 0, 0, kv, Zv, 0])
            W.append(wq*q*q*wc*2*np.pi/8)
pts, W = np.array(pts), np.array(W)
F = np.array([value(g, pts) for g in states])
S = F*W @ F.T
e, V = np.linalg.eigh(S)
T = V @ np.diag(e**-0.5) @ V.T
def matrix(OF):
    M = F*W @ OF.T
    assert np.abs(OF - np.linalg.solve(S, M).T @ F).max() < 1e-9*np.abs(OF).max()  # closure
    return T @ M @ T
act = lambda f: matrix(np.array([value(f(g), pts) for g in states]))
E3 = scalar(act(G)/2)
Ls = [-1j*act(lambda g, i=i: Lam(i, g)) for i in range(3)]
As = [act(lambda g, i=i: B(i, g))/2 for i in range(3)]
Ks = [q/np.sqrt(-2*E3) for q in As]
neg = pts.copy()
neg[:, :3] *= -1
Par = matrix(np.array([value(g, neg) for g in states]))
J1 = [(p + q)/2 for p, q in zip(Ls, Ks)]
J2 = [(p - q)/2 for p, q in zip(Ls, Ks)]
assert all(np.allclose(q, q.conj().T, atol=1e-10) for q in Ls + Ks) and so4_error(Ls, Ks) < 1e-10
assert max(np.abs(com(p, q)).max() for p in J1 for q in J2) < 1e-10
assert all(np.allclose(Par @ p @ Par, q, atol=1e-10) for p, q in zip(J1, J2))
c1, c2 = scalar(dot(J1, J1)), scalar(dot(J2, J2))
lkmax = np.abs(dot(Ls, Ks)).max()
C3 = scalar(dot(Ls, Ls) + dot(Ks, Ks)) + 1
assert lkmax < 1e-10 and abs(c1 - 2) < 1e-10 and abs(c2 - 2) < 1e-10
assert abs(E3 + Zv**2/(2*C3)) < 1e-11
dims = commutant(Ls), commutant(Ls + Ks), commutant([np.kron(q, np.eye(2)) for q in Ls + Ks])
assert dims == (3, 1, 4)
eV = physical_constants["Hartree energy in eV"][0]
print(f"He+ n=3: k = {kv:.6f} 1/bohr, states {len(states)}, E = {E3:.6f} Eh = {E3*eV:.4f} eV")
print(f"He+ n=3: sqrt(-2E) = {np.sqrt(-2*E3):.6f} a.u., C = {C3:.6f}")
print(f"He+ n=3: J1^2 = {c1:.6f}, J2^2 = {c2:.6f}, max|L.K| = {lkmax:.0e}")
print("He+ n=3: A^2 values (a.u.):", ", ".join(f"{v:.6f}" for v in sorted(set(np.round(np.linalg.eigvalsh(dot(As, As)), 6)))))
print("He+ n=3: Kz eigenvalues:", " ".join(f"{v:g}" for v in np.round(np.linalg.eigvalsh(Ks[2]), 6) + 0.0))
print(f"commutant dimension: L only {dims[0]}, L and K {dims[1]}, with spin (18 states) {dims[2]}")

# ---- spectrum from the differential equations, no algebra used
xg, wg = leggauss(30)
Pk = np.array([Legendre.basis(n)(xg) for n in range(7)])
dPk = np.array([Legendre.basis(n).deriv()(xg) for n in range(7)])
def angular(s):
    out = []
    for m in range(-6, 8):
        al, be = abs(m)/2, abs(m - 2*s)/2
        wt2 = wg*(1 - xg)**(2*al)*(1 + xg)**(2*be)
        d = dPk + Pk*(-al/(1 - xg) + be/(1 + xg))
        Hm = d*(wt2*(1 - xg**2)) @ d.T + Pk*(wt2*(m - s + s*xg)**2/(1 - xg**2)) @ Pk.T
        out += [v + s*s for v in eigh(Hm, Pk*wt2 @ Pk.T, eigvals_only=True) if v + s*s < 45]
    return np.round(out, 6)
def radial(lam, zeta=0.9, N=30):
    l = -0.5 + np.sqrt(0.25 + lam)
    q, wq = roots_genlaguerre(N + 10, 2*l)
    f = np.array([eval_genlaguerre(n, 2*l + 2, q) for n in range(N)])
    df = np.array([0*q] + [-eval_genlaguerre(n - 1, 2*l + 3, q) for n in range(1, N)])
    nr = np.sqrt((f**2*wq*q**2).sum(1))[:, None]
    f, df = f/nr, df/nr
    d = (l + 1 - q/2)*f + q*df
    Hm = 2*zeta**2*(d*wq @ d.T + lam*(f*wq @ f.T)) - 2*zeta*Zv*(f*(wq*q) @ f.T)
    return l, eigh(Hm, f*(wq*q**2) @ f.T, eigvals_only=True)

for s in (0.0, 0.5, 1.0):
    lams = angular(s)
    levels = {}
    for lam in sorted(set(lams)):
        l, En = radial(lam)
        mult = int(np.sum(lams == lam))
        assert mult == round(2*l + 1) and l > s - 1e-6
        for E in En[En < -Zv**2/(2*5.2**2)]:
            levels.setdefault(round(Zv/np.sqrt(-2*E), 4), []).extend([(l, E)]*mult)
    for idx, nu in enumerate(sorted(levels)):
        n = s + 1 + idx
        ls = np.sort([q[0] for q in levels[nu]])
        Es = np.array([q[1] for q in levels[nu]])
        j1, j2 = (n + s - 1)/2, (n - s - 1)/2
        L, K = rep(j1, j2)
        assert np.abs(Es + Zv**2/(2*n*n)).max() < 1e-7
        assert len(ls) == round(n*n - s*s) and np.allclose(ls, content(L), atol=1e-6)
        lk = Zv*s/np.sqrt(-2*Es.mean())
        assert abs(lk - scalar(dot(L, K))) < 1e-5
        assert abs(Zv**2/(-2*Es.mean()) + s*s - scalar(dot(L, L) + dot(K, K)) - 1) < 1e-4
        if s == 0:
            assert np.sum(ls < 1e-5) == 1
        print(f"s {s:g} n {n:g} E {Es.mean():.6f} Eh states {len(ls)} j {show(ls)} rep ({j1:g},{j2:g}) J.K {lk:.4f}")
    if s == 0:
        allE = np.array([q[1] for v in levels.values() for q in v])
        gap = np.abs(allE - would[(1, 0)]).min()
        nf = sum(1 for q in levels[5.0] if abs(q[0] - 3) < 1e-6)
        assert gap > 0.05 and abs(would[(3, 0)] - levels[5.0][0][1]) < 1e-7 and nf == 7
        assert abs(levels[3.0][0][1] - E3) < 1e-7 and len(levels[3.0]) == len(states)
        print(f"distance of would-be (1,0) level to nearest true level: {gap:.6f} Eh")
        print(f"f states found at n=5: {nf} (all belong to (2,2), none left for (3,0))")
print("all assertions hold")
```

It prints:

```
identities any s: 24, max relative residual 2e-16
identities s=0 only (incl. L.A=0): 7, max relative residual 0e+00
Z = 2; table: (j1,j2) dim L.K C l-values 2pi-sign, E=-Z^2/(2C) in Eh
(0,0) dim 1 L.K 0 C 1 l 0 sign +1 E -2.000000
(0.5,0) dim 2 L.K 0.75 C 2.5 l 0.5 sign -1 E -0.800000
(0.5,0.5) dim 4 L.K 0 C 4 l 0,1 sign +1 E -0.500000
(1,0) dim 3 L.K 2 C 5 l 1 sign +1 E -0.400000
(1,1) dim 9 L.K 0 C 9 l 0,1,2 sign +1 E -0.222222
(1.5,0.5) dim 8 L.K 3 C 10 l 1,2 sign +1 E -0.200000
(2,2) dim 25 L.K 0 C 25 l 0,1,2,3,4 sign +1 E -0.080000
(3,0) dim 7 L.K 12 C 25 l 3 sign +1 E -0.080000
(4,0) dim 9 L.K 20 C 41 l 4 sign +1 E -0.048780
(1,0)+(0,1) carries parity, dim 6, L.K from -2.000 to 2.000
He+ n=3: k = 0.666667 1/bohr, states 9, E = -0.222222 Eh = -6.0470 eV
He+ n=3: sqrt(-2E) = 0.666667 a.u., C = 9.000000
He+ n=3: J1^2 = 2.000000, J2^2 = 2.000000, max|L.K| = 2e-15
He+ n=3: A^2 values (a.u.): 0.888889, 2.666667, 3.555556
He+ n=3: Kz eigenvalues: -2 -1 -1 0 0 0 1 1 2
commutant dimension: L only 3, L and K 1, with spin (18 states) 4
s 0 n 1 E -2.000000 Eh states 1 j 0 rep (0,0) J.K 0.0000
s 0 n 2 E -0.500000 Eh states 4 j 0,1 rep (0.5,0.5) J.K 0.0000
s 0 n 3 E -0.222222 Eh states 9 j 0,1,2 rep (1,1) J.K 0.0000
s 0 n 4 E -0.125000 Eh states 16 j 0,1,2,3 rep (1.5,1.5) J.K 0.0000
s 0 n 5 E -0.080000 Eh states 25 j 0,1,2,3,4 rep (2,2) J.K 0.0000
distance of would-be (1,0) level to nearest true level: 0.100000 Eh
f states found at n=5: 7 (all belong to (2,2), none left for (3,0))
s 0.5 n 1.5 E -0.888889 Eh states 2 j 0.5 rep (0.5,0) J.K 0.7500
s 0.5 n 2.5 E -0.320000 Eh states 6 j 0.5,1.5 rep (1,0.5) J.K 1.2500
s 0.5 n 3.5 E -0.163265 Eh states 12 j 0.5,1.5,2.5 rep (1.5,1) J.K 1.7500
s 0.5 n 4.5 E -0.098765 Eh states 20 j 0.5,1.5,2.5,3.5 rep (2,1.5) J.K 2.2500
s 1 n 2 E -0.500000 Eh states 3 j 1 rep (1,0) J.K 2.0000
s 1 n 3 E -0.222222 Eh states 8 j 1,2 rep (1.5,0.5) J.K 3.0000
s 1 n 4 E -0.125000 Eh states 15 j 1,2,3 rep (2,1) J.K 4.0000
s 1 n 5 E -0.080000 Eh states 24 j 1,2,3,4 rep (2.5,1.5) J.K 5.0000
all assertions hold
```
